# Why the rotating-wave formula fails for CO2-laser dipole traps: a numerical check

```python
"""Light shift and photon scattering of a far red-detuned atom.

Result under test, for one line (frequency w0, linewidth gamma) and light
of frequency w = x*w0, intensity I, linear polarization:
  depth      = 3 pi c^2 gamma/(2 w0^3) * [1/(w0-w) + 1/(w0+w)] * I
  scattering = 3 pi c^2/(2 hbar w0^3) * x^3
               * [gamma/(w0-w) + gamma/(w0+w)]^2 * I
The rotating-wave (RWA) formulas keep only 1/(w0-w) and omit x^3.
Hence depth/RWA = 2/(1+x) and scattering/RWA = 4 x^3/(1+x)^2.
The Rabi frequency is d*E0/hbar for a field E0*cos(w t).
"""
from math import factorial
import numpy as np
from scipy.linalg import eigh
from scipy.constants import c, hbar, epsilon_0, k, pi, physical_constants


def floquet_ground(x, rabi, rotating_only=False, nmax=4):
    """Shift, dipole harmonic and excited population; unit w0 = 1."""
    size = 2 * nmax + 1
    harmonics = np.arange(-nmax, nmax + 1)
    ham = np.diag(np.concatenate([harmonics * x, 1 + harmonics * x]))
    for m in range(size):
        for n in (m - 1, m + 1):
            if 0 <= n < size and not (rotating_only and n == m + 1):
                ham[size + n, m] = ham[m, size + n] = -rabi / 2
    energies, vectors = np.linalg.eigh(ham)
    pick = np.argmax(np.abs(vectors[nmax]))
    g, e = vectors[:size, pick], vectors[size:, pick]
    dipole = abs(np.sum(g[1:] * e[:-1]) + np.sum(e[1:] * g[:-1]))
    return energies[pick], dipole, np.sum(e**2)


def emitted_photons(x, tau, rabi=0.01, step=0.15):
    """Driven atom plus one-photon continuum, unit w0 = 1.

    A Gaussian pulse drives the atom. Column 0 holds the atom without a
    photon, the others the atom with one photon of each frequency, to
    first order in the vacuum coupling. Mode strength grows as frequency
    cubed, which is an input here. Only photons found with the atom in
    its ground state are counted. Photons that accompany an excited atom
    are left out: in this model they are far more numerous, but they
    appear even without the drive and depend on the frequency cutoff.
    Returns counted photons/gamma, the fraction of these near the drive
    frequency, and the RWA prediction for photons/gamma.
    """
    spacing = 0.002
    photon = np.arange(1, 601) * spacing
    state = np.zeros((2, photon.size + 1), complex)
    state[0, 0] = 1
    t = -6 * tau
    phase = np.concatenate([[0], np.exp(1j * photon * t)])
    half = np.concatenate([[0], np.exp(1j * photon * step / 2)])

    def slope(time, s, ph):
        v = -rabi * np.exp(-time**2 / (2 * tau**2)) * np.cos(x * time)
        ham = np.array([[0, v], [v, 1]], complex)
        return -1j * (ham @ s + s[::-1, 0][:, None] * ph)

    for _ in range(int(round(12 * tau / step))):
        middle = phase * half
        end = middle * half
        k1 = slope(t, state, phase)
        k2 = slope(t + step / 2, state + step / 2 * k1, middle)
        k3 = slope(t + step / 2, state + step / 2 * k2, middle)
        k4 = slope(t + step, state + step * k3, end)
        state = state + step / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        t += step
        phase = end
    spectrum = np.abs(state[0, 1:])**2 * photon**3 / (2 * pi) * spacing
    near = np.abs(photon - x) < 0.25 * x
    rwa = (rabi / (2 * (1 - x)))**2 * tau * np.sqrt(pi)
    return spectrum.sum(), spectrum[near].sum() / spectrum.sum(), rwa


# Model parameters and derived field quantities
line_wavelength, laser_wavelength = 800e-9, 10.6e-6
gamma = 2 * pi * 6e6
power, waist = 50.0, 50e-6
w0 = 2 * pi * c / line_wavelength
w = 2 * pi * c / laser_wavelength
x = w / w0
intensity = 2 * power / (pi * waist**2)
field = np.sqrt(2 * intensity / (epsilon_0 * c))
dipole_element = np.sqrt(3 * pi * epsilon_0 * hbar * c**3 * gamma / w0**3)
rabi = dipole_element * field / hbar
print(f"line wavelength = {line_wavelength*1e9:.0f} nm")
print(f"linewidth gamma/2pi = {gamma/(2*pi)/1e6:.1f} MHz")
print(f"laser wavelength = {laser_wavelength*1e6:.1f} um")
print(f"power = {power:.0f} W, waist = {waist*1e6:.0f} um")
print(f"w0 = {w0:.4e} rad/s, gamma = {gamma:.4e} 1/s")
print(f"w = {w:.4e} rad/s, x = w/w0 = {x:.5f}")
print(f"peak intensity = {intensity:.4e} W/m^2")
print(f"field amplitude E0 = {field:.4e} V/m")
print(f"dipole element d = {dipole_element:.4e} C m")
print(f"Rabi frequency = {rabi:.4e} rad/s, over w0 = {rabi/w0:.3e}")

# Spontaneous emission from an explicit sum over modes of a periodic box
n = np.arange(-62, 63)
nx, ny, nz = np.meshgrid(n, n, n, indexing="ij")
radius = np.sqrt(nx**2 + ny**2 + nz**2)
box = 2 * pi * c * 60 / w0


def mode_sum_rate(shell_radius, half_width=1.5):
    shell = np.abs(radius - shell_radius) < half_width
    r = radius[shell]
    unit = 2 * pi * c / box
    total = np.sum(unit * r * (1 - (nz[shell] / r)**2))
    prefactor = pi * dipole_element**2 / (hbar * epsilon_0 * box**3)
    return prefactor * total / (2 * half_width * unit)


rate_full, rate_half = mode_sum_rate(60), mode_sum_rate(30)
# Tolerance covers the lattice graininess and finite width of the shells
assert abs(rate_full / gamma - 1) < 0.02
assert abs(rate_half / gamma * 8 - 1) < 0.02
print(f"mode sum / gamma, emission at w0: {rate_full/gamma:.4f}")
print(f"mode sum / gamma, emission at w0/2: {rate_half/gamma:.4f}")

# Worked trap: formulas in gamma and intensity against Floquet states
pref = 3 * pi * c**2 / (2 * w0**3)
both_terms = 1 / (w0 - w) + 1 / (w0 + w)
depth = pref * gamma * both_terms * intensity
depth_rwa = pref * gamma / (w0 - w) * intensity
rate = pref / hbar * x**3 * (gamma * both_terms)**2 * intensity
rate_rwa = pref / hbar * (gamma / (w0 - w))**2 * intensity
rate_half_repaired = pref / hbar * (gamma * both_terms)**2 * intensity
shift, dip, population = floquet_ground(x, rabi / w0)
shift_rwa, _, population_rwa = floquet_ground(x, rabi / w0, True)
assert abs(-shift * hbar * w0 / depth - 1) < 1e-5
assert abs(-shift_rwa * hbar * w0 / depth_rwa - 1) < 1e-5
assert abs(gamma * x**3 * dip**2 / rate - 1) < 1e-5
assert abs(gamma * population_rwa / rate_rwa - 1) < 1e-5
population_formula = rabi**2 / 4 * (1 / (w0 - w)**2 + 1 / (w0 + w)**2)
assert abs(population / population_formula - 1) < 1e-5
print(f"depth, full = {depth/k*1e3:.4f} mK = {depth:.4e} J")
print(f"depth, RWA = {depth_rwa/k*1e3:.4f} mK")
print(f"depth from Floquet = {-shift*hbar*w0/k*1e3:.4f} mK")
print(f"depth ratio full/RWA = {depth/depth_rwa:.4f}")
print(f"scattering, full = {rate:.4e} 1/s")
print(f"mean time between photons, full = {1/rate:.1f} s")
print(f"scattering, RWA = {rate_rwa:.4f} 1/s")
print(f"mean time between photons, RWA = {1/rate_rwa:.3f} s")
print(f"scattering ratio RWA/full = {rate_rwa/rate:.1f}")
print(f"cubic factor x^3 = {x**3:.4e}")
print(f"both terms but no x^3: {rate_half_repaired:.4f} 1/s")
print(f"excited population (Floquet) = {population:.4e}")
print(f"gamma times population = {gamma*population:.4f} 1/s")

# Static limit: cycle average of the instantaneous ground energy
test_rabi = 0.01
angles = 2 * pi * (np.arange(64) + 0.5) / 64
average = np.mean([np.linalg.eigvalsh(
    [[0, test_rabi * np.cos(a)], [test_rabi * np.cos(a), 1]])[0]
    for a in angles])
static_ratio = average / (-test_rabi**2 / 4)
assert abs(static_ratio - 2) < 1e-3
print(f"static-limit shift / RWA shift = {static_ratio:.4f}")

# Ratios at several laser wavelengths, from Floquet states and formulas
print("laser nm | x | depth full/RWA | scattering full/RWA")
for wavelength in (850e-9, 1064e-9, 10600e-9):
    y = line_wavelength / wavelength
    s_full, d_full, _ = floquet_ground(y, rabi / w0)
    s_rot, _, p_rot = floquet_ground(y, rabi / w0, True)
    depth_ratio = s_full / s_rot
    scatter_ratio = y**3 * d_full**2 / p_rot
    # Tolerance covers saturation, of order (Rabi frequency/detuning)^2
    assert abs(depth_ratio / (2 / (1 + y)) - 1) < 2e-4
    assert abs(scatter_ratio / (4 * y**3 / (1 + y)**2) - 1) < 2e-4
    print(f"{wavelength*1e9:.0f} | {y:.4f} | {depth_ratio:.4f}"
          f" | {scatter_ratio:.5f}")

# Photon emission computed in time, with the cubic mode weight as input:
# tests the dipole amplitude from both terms and emission at the drive
# frequency, not the power three itself
print("pulse test: x | photons/RWA | 4x^3/(1+x)^2 | part near w")
for y, tau in ((0.22, 150.0), (0.40, 75.0)):
    photons, fraction, rwa_photons = emitted_photons(y, tau)
    predicted = 4 * y**3 / (1 + y)**2
    # Tolerance covers the finite bandwidth of the pulse
    assert abs(photons / rwa_photons / predicted - 1) < 0.01
    assert fraction > 0.999
    print(f"{y:.2f} | {photons/rwa_photons:.5f} | {predicted:.5f}"
          f" | {fraction:.6f}")

# Many lines: hydrogen 1s, p states in the basis r^p exp(-r), atomic units
powers = range(2, 9)


def radial(m):
    return factorial(m) / 2**(m + 1)


overlap = np.array([[radial(p + q) for q in powers] for p in powers])
energy = np.array([[0.5 * (p * q * radial(p + q - 2)
                           - (p + q) * radial(p + q - 1) + radial(p + q))
                    + radial(p + q - 2) - radial(p + q - 1)
                    for q in powers] for p in powers])
z_element = np.array([2 * radial(p + 2) / np.sqrt(3) for p in powers])
norm = np.sqrt(np.diag(overlap))
levels, vecs = eigh(energy / np.outer(norm, norm),
                    overlap / np.outer(norm, norm))
strength = (vecs.T @ (z_element / norm))**2
excitation = levels + 0.5
w_au = hbar * w / physical_constants["Hartree energy"][0]
alpha_static = np.sum(2 * strength / excitation)
alpha_full = np.sum(2 * strength * excitation / (excitation**2 - w_au**2))
alpha_rwa = np.sum(strength / (excitation - w_au))
h_ratio = alpha_full / alpha_rwa
lowest_line_ratio = 2 * excitation[0] / (excitation[0] + w_au)
assert abs(alpha_static - 4.5) < 1e-6
assert lowest_line_ratio < h_ratio < 2
print(f"hydrogen static polarizability = {alpha_static:.6f} a.u.")
print(f"hydrogen at laser, full = {alpha_full:.5f} a.u.")
print(f"hydrogen at laser, RWA = {alpha_rwa:.5f} a.u.")
print(f"hydrogen ratio full/RWA = {h_ratio:.5f}")
print(f"ratio for its lowest line alone = {lowest_line_ratio:.5f}")

print("checks complete")
```

Output:

```
line wavelength = 800 nm
linewidth gamma/2pi = 6.0 MHz
laser wavelength = 10.6 um
power = 50 W, waist = 50 um
w0 = 2.3546e+15 rad/s, gamma = 3.7699e+07 1/s
w = 1.7770e+14 rad/s, x = w/w0 = 0.07547
peak intensity = 1.2732e+10 W/m^2
field amplitude E0 = 3.0973e+06 V/m
dipole element d = 2.6168e-29 C m
Rabi frequency = 7.6858e+11 rad/s, over w0 = 3.264e-04
mode sum / gamma, emission at w0: 1.0014
mode sum / gamma, emission at w0/2: 0.1253
depth, full = 0.9636 mK = 1.3304e-26 J
depth, RWA = 0.5182 mK
depth from Floquet = 0.9636 mK
depth ratio full/RWA = 1.8596
scattering, full = 1.7466e-03 1/s
mean time between photons, full = 572.5 s
scattering, RWA = 1.1749 1/s
mean time between photons, RWA = 0.851 s
scattering ratio RWA/full = 672.6
cubic factor x^3 = 4.2989e-04
both terms but no x^3: 4.0630 1/s
excited population (Floquet) = 5.4194e-08
gamma times population = 2.0431 1/s
static-limit shift / RWA shift = 1.9999
laser nm | x | depth full/RWA | scattering full/RWA
850 | 0.9412 | 1.0303 | 0.88499
1064 | 0.7519 | 1.1416 | 0.55398
10600 | 0.0755 | 1.8596 | 0.00149
pulse test: x | photons/RWA | 4x^3/(1+x)^2 | part near w
0.22 | 0.02866 | 0.02862 | 1.000000
0.40 | 0.13101 | 0.13061 | 1.000000
hydrogen static polarizability = 4.500000 a.u.
hydrogen at laser, full = 4.50049 a.u.
hydrogen at laser, RWA = 2.27335 a.u.
hydrogen ratio full/RWA = 1.97967
ratio for its lowest line alone = 1.97734
checks complete
```
